\section*{Saturated island density and its activation energy in submonolayer growth}

\section{Island density at saturation}

Consider a model surface on which an adatom hops over a barrier of $0.40$ eV and two adjacent adatoms are bound by $0.30$ eV. A rate-equation calculation with explicit cluster sizes gives, near 340 K, a maximum island density that grows with the deposition flux as $F^{0.594}$ and falls on heating with an apparent activation energy of $0.356$ eV. Near 240 K the same surface gives $F^{0.346}$ and $0.141$ eV. The last digits depend on the largest cluster size treated explicitly, as shown below. Neither energy is the hopping barrier or the bond energy, and both the exponent and the energy change although no microscopic parameter does. The explanation lies in the size of the smallest cluster that survives.

\subsection{Model and conventions}

Atoms arrive at rate $F$ per lattice site on a square lattice and do not desorb. Only single adatoms move. With total hop rate $\nu e^{-E_d/kT}$, shared among four directions, their diffusion constant in site areas per unit time is
\begin{equation}
D=\frac{\nu}{4}\,e^{-E_d/kT}. \label{eq:D}
\end{equation}
All densities are numbers per site of the whole surface, so $F/D$ is dimensionless. The adatom density is $n_1$, and $n_j$ is the density of clusters of $j$ atoms.

Clusters of up to $i$ atoms decay and re-form rapidly; a cluster of $i+1$ atoms or more never decays and is called an island. The number $i$ is the critical size. Islands have density $N$, are one layer high, and cover a fraction $Z$ of the surface. An atom landing on an island joins it. The deposited dose is $\theta=Ft$.

Clusters of size $j$ capture adatoms at the rate $\sigma_jDn_1n_j$ per site, and islands at the rate $\sigma_xDn_1N$. The dimensionless capture numbers $\sigma_i$ and $\sigma_x$ are taken as constants; a coverage-dependent $\sigma_x$ is treated below. This is a mean-field description: each cluster sees the average adatom density.

\subsection{Density of critical clusters}

In a lattice gas in equilibrium, a configuration of $m$ atoms with total binding energy $E$ has weight $z^m e^{E/kT}$, where $z$ is the fugacity. When the gas is dilute, the surroundings of a cluster are almost surely empty, and the density of clusters of size $j$ is $z^j$ times the sum of the Boltzmann factors of its shapes:
\begin{equation}
n_j^{\rm eq}=Q_j z^j,\qquad Q_j=\sum_{\rm shapes}e^{E_{\rm shape}/kT}. \label{eq:Q}
\end{equation}
Shapes are counted per site, with different orientations counted separately. A single atom has $Q_1=1$, so $z=n_1$. If the shapes of the critical cluster that matter share one binding energy $E_i$ and number $C_i$, then
\begin{equation}
n_i=C_i\,n_1^{\,i}\,e^{E_i/kT}. \label{eq:walton}
\end{equation}
Here $E_i>0$ is the energy needed to separate the cluster into $i$ adatoms, so $E_1=0$ and $C_1=1$. During growth this relation is an approximation, because a net current flows towards larger sizes. Its error is found below.

\subsection{Balance equations}

Islands form when a critical cluster captures one more adatom, at the rate
\begin{equation}
J=\sigma_iDn_1n_i. \label{eq:J}
\end{equation}
The form also holds for $i=1$: two adatoms approach with relative diffusion constant $2D$, but the density of pairs is $n_1^2/2$, and the factors cancel.

Islands disappear by coalescence. Let them be equal discs of radius $r$ with random, independent centres. Each has on average $N\pi(2r)^2$ others within the touching distance $2r$, so there are $\tfrac12N^2\,4\pi r^2$ touching pairs per site. As the discs grow, new contacts appear at the rate
\begin{equation}
\frac{N^2}{2}\frac{d(4\pi r^2)}{dt}=2N\left[N\frac{d(\pi r^2)}{dt}\right]=2N\frac{dZ}{dt}, \label{eq:coal}
\end{equation}
since coverage increases by the growth of existing islands. Each contact removes one island. This is the leading order in $Z$: groups of three and the shapes of merged islands are ignored. For random overlapping discs the number of connected groups falls with an effective coefficient of about $2.1$ at a total disc area of $0.15$ per site and $2.3$ at $0.25$. Random centres are an assumption of the model: nucleation is suppressed near existing islands, where adatoms are depleted, and the effect of this on coalescence is not included. A sample of random discs gave a coefficient of $1.94$ instead of 2. The sample should contain about 8000 new contacts, so its standard error is about 1\%, and the deviation of 3\% is a rather large fluctuation, though within the tolerance of the test.

The balances are
\begin{align}
\frac{dn_1}{dt}&=F(1-Z)-\sigma_xDn_1N-(i+1)J, \label{eq:n1}\\
\frac{dZ}{dt}&=FZ+\sigma_xDn_1N+(i+1)J, \label{eq:Z}\\
\frac{dN}{dt}&=J-2N\frac{dZ}{dt}. \label{eq:N}
\end{align}
A new island takes $i+1$ atoms out of the adatom gas, counting those in the critical cluster, which the gas has to replace. The few atoms held in subcritical clusters are neglected. The sum of (\ref{eq:n1}) and (\ref{eq:Z}) is $d(n_1+Z)/dt=F$, hence $n_1+Z=\theta$.

\subsection{Reduction to one equation}

Once islands exist, an adatom is captured soon after it lands. Then $n_1\ll\theta$, so $Z\simeq\theta$ and $dZ/dt\simeq F$. In (\ref{eq:n1}) the time derivative and the nucleation loss are small compared with $F(1-Z)$, which leaves
\begin{equation}
n_1=\frac{F(1-\theta)}{\sigma_xDN}. \label{eq:qs}
\end{equation}
The neglected loss can be checked at the maximum of $N$. There (\ref{eq:N}) gives $J=2NF$, so the loss is $2(i+1)NF$, which is small compared with $F(1-\theta)$ when $N\ll1$.

Inserting (\ref{eq:walton}) and then (\ref{eq:qs}) into (\ref{eq:J}), and dividing by $F$, gives
\begin{align}
\frac{J}{F}&=\frac{D}{F}\,\sigma_iC_ie^{E_i/kT}n_1^{\,i+1}
=\frac{D}{F}\,\sigma_iC_ie^{E_i/kT}\left(\frac{F}{D}\right)^{i+1}\frac{(1-\theta)^{i+1}}{\sigma_x^{\,i+1}N^{i+1}}\nonumber\\
&=A\,\frac{(1-\theta)^{i+1}}{N^{i+1}},\qquad
A=\frac{\sigma_iC_i}{\sigma_x^{\,i+1}}\left(\frac FD\right)^{i}e^{E_i/kT}. \label{eq:A}
\end{align}
One of the $i+1$ powers of $F/D$ has been cancelled by the prefactor $D/F$. With $dt=d\theta/F$, equation (\ref{eq:N}) becomes
\begin{equation}
\frac{dN}{d\theta}=A\,\frac{(1-\theta)^{i+1}}{N^{i+1}}-2N. \label{eq:master}
\end{equation}
Islands suppress their own nucleation: more islands mean fewer adatoms, and the nucleation rate goes as $n_1^{\,i+1}$.

\subsection{Scaling and the maximum}

Set $N=A^{1/(i+2)}u(\theta)$ in (\ref{eq:master}). The left side and the coalescence term carry the factor $A^{1/(i+2)}$. The nucleation term carries $A^{1-(i+1)/(i+2)}$, which is the same power. Therefore
\begin{equation}
\frac{du}{d\theta}=\frac{(1-\theta)^{i+1}}{u^{i+1}}-2u, \label{eq:u}
\end{equation}
with no reference to flux, diffusion or binding. Wherever (\ref{eq:qs}) holds, the curve $N(\theta)$, including its maximum, scales as $A^{1/(i+2)}$. This excludes the initial transient, in which islands are still too few to capture the adatoms and $n_1\simeq\theta$. The solution below is started from $N=0$, which neglects that transient; the direct integration reported below checks this.

To solve the equation, let $y=N^{i+2}$. Then
\begin{equation}
\frac{dy}{d\theta}=(i+2)N^{i+1}\frac{dN}{d\theta}=(i+2)\left[A(1-\theta)^{i+1}-2y\right], \label{eq:y}
\end{equation}
which is linear. Multiplying by $e^{2(i+2)\theta}$ turns the terms in $y$ into a total derivative, and integration from $y(0)=0$ gives
\begin{equation}
y(\theta)=(i+2)A\int_0^\theta(1-s)^{i+1}e^{-2(i+2)(\theta-s)}\,ds. \label{eq:sol}
\end{equation}
For $2(i+2)\theta\ll1$ the integrand is close to one, and
\begin{equation}
N\simeq[(i+2)A\theta]^{1/(i+2)}. \label{eq:early}
\end{equation}
This is the low-dose limit, in which neither coalescence nor the loss of free area matters; it has the right power of $A$. Without the coalescence term, (\ref{eq:y}) integrates to $y=A[1-(1-\theta)^{i+2}]$, so $N$ rises monotonically, levels off at $A^{1/(i+2)}$ as the surface fills, and has no maximum before $\theta=1$.

With coalescence there is one maximum. By (\ref{eq:y}), $y$ rises while it lies below the curve $\tfrac12A(1-\theta)^{i+1}$ and falls while it lies above. It starts below. The curve drops to zero at $\theta=1$ while $y$ stays positive, so they cross. At a crossing $y$ is stationary and the curve is falling, so $y$ can only pass from below to above, and this happens once. At that dose $\theta_m$,
\begin{equation}
N_{\max}=\eta_iA^{1/(i+2)},\qquad \eta_i^{\,i+2}=\tfrac12(1-\theta_m)^{i+1}. \label{eq:eta}
\end{equation}
Equating (\ref{eq:sol}) to $\tfrac12A(1-\theta_m)^{i+1}$ cancels $A$, so $\theta_m$ depends on $i$ alone. Numerical solution gives $\theta_m=0.253,\ 0.185,\ 0.146$ and $\eta_i=0.654,\ 0.721,\ 0.767$ for $i=1,2,3$. Written out,
\begin{equation}
N_{\max}=\eta_i\left(\frac{\sigma_iC_i}{\sigma_x^{\,i+1}}\right)^{\frac1{i+2}}
\left(\frac FD\right)^{\frac i{i+2}}
\exp\left[\frac{E_i}{(i+2)kT}\right]. \label{eq:main}
\end{equation}

Direct integration of (\ref{eq:n1})--(\ref{eq:N}) from an empty surface, without the quasi-steady approximation, gives exponents $0.3330$, $0.4997$ and $0.5997$ for $i=1,2,3$, against $1/3$, $1/2$ and $3/5$. At $D/F=10^{11}$ the maxima agree with (\ref{eq:main}) to better than 0.1\%.

The scaling is more robust than the prefactor. If $\sigma_x$ depends on $Z\simeq\theta$ alone, or if the coalescence coefficient differs from 2, equation (\ref{eq:u}) acquires other functions of $\theta$ or another constant, but still no $A$. The values of $\theta_m$ and $\eta_i$ change and the exponents do not. The same holds for the treatment of the free area. Equations (\ref{eq:walton}) and (\ref{eq:J}) use $n_1$ per site of the whole surface. If the local density $n_1/(1-Z)$ is used in them and (\ref{eq:qs}) is kept, $J$ gains a factor $(1-\theta)^{-i}$, and the maximum moves to $\theta_m=0.324,\ 0.275,\ 0.240$ with $\eta_i=0.696,\ 0.776,\ 0.824$. The digits of $\theta_m$ and $\eta_i$ therefore belong to the equations as written, not to a real surface. With a capture number proportional to $1+3Z$, integration for $i=3$ gives the exponent $0.5994$. A capture number that depends separately on $F/D$ alters the exponent. Diffusion in two dimensions produces such a dependence for small clusters, logarithmic in $N$. With $\sigma_i=2\pi xK_1(x)/K_0(x)$, where $K_0$ and $K_1$ are modified Bessel functions and $x=(\sigma_xN)^{1/2}$ for a cluster radius of one lattice constant, and with $\sigma_x=6$, the exponent becomes about $0.35$ for $i=1$ at $D/F=10^7$ and about $0.61$ for $i=3$ with the parameters of the example below.

\subsection{Effective activation energy}

Let $\beta=1/kT$, and let $\nu$, $C_i$ and the capture numbers be independent of temperature. Equation (\ref{eq:D}) gives $\ln(F/D)=\ln(4F/\nu)+\beta E_d$. The logarithm of (\ref{eq:main}) is then
\begin{equation}
\ln N_{\max}={\rm const}+\frac{i}{i+2}\left[\ln\frac{4F}{\nu}+\beta E_d\right]+\frac{\beta E_i}{i+2},
\end{equation}
and at fixed flux and fixed $i$
\begin{equation}
E_{\rm eff}=\frac{d\ln N_{\max}}{d\beta}=\frac{iE_d+E_i}{i+2}. \label{eq:Eeff}
\end{equation}
The first term is positive and the second is not negative, so the density falls on heating. Faster diffusion brings adatoms to existing islands sooner and lowers $n_1$. Heating also dissolves critical clusters, which is the part due to $E_i$. The power of $F/D$ alone therefore does not give the temperature dependence unless $i=1$, where $E_1=0$ and $E_{\rm eff}=E_d/3$.

\subsection{Which size is critical}

The critical size follows from a chain in which every small cluster may gain or lose an atom. Let all small clusters have the same capture number $\sigma$, and write $q_j=Q_jn_1^{\,j}$ for the density that size $j$ would have in equilibrium with the adatoms. Detailed balance fixes the detachment rate $\gamma_{j+1}$ by $\gamma_{j+1}q_{j+1}=\sigma Dn_1q_j$. The net current from $j$ to $j+1$ is
\begin{equation}
J=\sigma Dn_1n_j-\gamma_{j+1}n_{j+1}
=\sigma Dn_1q_j\left(\frac{n_j}{q_j}-\frac{n_{j+1}}{q_{j+1}}\right). \label{eq:current}
\end{equation}
In a steady state $J$ is the same at every step. Divide by $q_j$ and sum from $j=1$, where $n_1/q_1=1$, to a size $M$ beyond which no atom returns, so that the last subtracted term is absent. The brackets telescope to one:
\begin{equation}
J=\sigma Dn_1\left[\sum_{j=1}^{M}\frac1{q_j}\right]^{-1}. \label{eq:series}
\end{equation}
The sizes act like resistors in series, and the smallest $q_j$ dominates. If it is $q_i$, then $J\simeq\sigma Dn_1q_i$, which is (\ref{eq:J}) with (\ref{eq:walton}). The critical size is thus the size with the smallest equilibrium density, and it depends on temperature and flux through $Q_j$ and $n_1$. Where two sizes have similar $q_j$, the density follows no single power law.

\subsection{Worked example}

Take $E_d=0.40$ eV, a bond energy of $0.30$ eV, $\nu=10^{13}\ {\rm s^{-1}}$, $F=10^{-3}$ per site and second, and $T=340$ K, so that $kT=0.029299$ eV. The capture numbers are set to 3 for small clusters and 6 for islands. These are model values: diffusion-limited capture by a disc at the centre of a circular cell gives $\sigma_x=4\pi(1-Z)/[-\ln Z-(1-Z)(3-Z)/2]$, which is $7.5$ at $Z=0.05$ and $15$ at $Z=0.146$. For $i=3$ and constant $\sigma_x$ the density goes as $\sigma_x^{-4/5}$. This does not mean that the cell formula halves the density: it falls below 6 at small $Z$, where most islands form, and inserting it in (\ref{eq:master}) moves the maximum to a dose of about $0.02$ and raises it by about 30\%. The absolute densities, doses and island sizes below are therefore illustrative. A trimer has two bonds in each of its six configurations, whereas a square tetramer has four bonds. This suggests $i=3$, with $C_3=6$ and $E_3=0.60$ eV.

Equation (\ref{eq:D}) gives $D=2.943\times10^6\ {\rm s^{-1}}$ in site areas, so $F/D=3.398\times10^{-10}$. With $e^{E_3/kT}=7.829\times10^8$,
\begin{equation}
A=\frac{3\times6}{6^4}\,(3.398\times10^{-10})^3\,(7.829\times10^8)=4.27\times10^{-22}.
\end{equation}
The fifth root is $5.32\times10^{-5}$, and
\begin{equation}
N_{\max}=0.767\times5.32\times10^{-5}=4.08\times10^{-5}\ \hbox{per site}.
\end{equation}
The mean spacing $N_{\max}^{-1/2}$ is about 156 lattice constants, and an island holds on average $0.146/(4.08\times10^{-5})\simeq3600$ atoms. From (\ref{eq:qs}),
\begin{equation}
n_1=\frac{0.854\times3.398\times10^{-10}}{6\times4.084\times10^{-5}}=1.18\times10^{-6}\ \hbox{per site},
\end{equation}
far below $\theta_m$, as assumed. A tenfold flux multiplies the density by $10^{3/5}=3.98$. The binding factor $e^{E_3/5kT}$ is 60, so leaving it out would make the density 60 times too small. The effective energy is
\begin{equation}
E_{\rm eff}=\frac{3(0.40)+0.60}{5}=0.24+0.12=0.36\ {\rm eV}\quad(34.7\ \hbox{kJ/mol}).
\end{equation}

The choice $i=3$ is confirmed by a chain of sizes 1 to 6 in which no critical size is prescribed. At its maximum island density, the values of $q_j$ for $j=1,\dots,6$ are $1.2\times10^{-6}$, $8.3\times10^{-8}$, $8.4\times10^{-9}$, $1.3\times10^{-6}$, $3.6\times10^{-7}$ and $8.7\times10^{-5}$ per site. The minimum is at the trimer. The other sizes add a little resistance:
\begin{equation}
S=\sum_{j=1}^{6}\frac{q_3}{q_j}=0.007+0.102+1+0.006+0.023+0.000=1.138.
\end{equation}
By (\ref{eq:series}) nucleation is slower by the factor $S$ at given $n_1$. If $S$ is treated as constant, $A$ is replaced by $A/S$, and the density is multiplied by $S^{-1/5}=0.974$. The chain gives $3.98\times10^{-5}$ per site, which is $0.975$ times the value from (\ref{eq:main}). So that no critical size is built in, the chain counts every cluster of two or more atoms as an island. Here dimers and trimers, about $9\times10^{-8}$ per site, supply about $0.002$ of this ratio, so the agreement is meaningful only to that level.

The same sum gives the error of (\ref{eq:walton}). Adding (\ref{eq:current}) over $j=1,2$ yields
\begin{equation}
\frac{n_3}{q_3}=1-\frac{0.007+0.102}{1.138}=0.904,
\end{equation}
and the chain also gives $0.904$. The current towards larger sizes keeps the trimers about 10\% below equilibrium.

Since $S$ varies with $n_1$, the chain does not follow a pure power law. Its exponent of $0.594$ and energy of $0.356$ eV lie about 1\% below $3/5$ and $0.36$ eV. Such close agreement is confined to a narrow range. In a chain extended to size 9, $q_3$ stays the smallest from 310 to 380 K, yet over this range the exponent rises from $0.57$ to $0.66$ and the energy from $0.33$ to $0.44$ eV; at 400 K the smallest is $q_5$. Changing the bond energy at fixed $D$ gives $d\ln N_{\max}/d(E_3/kT)=0.197$, against $1/5$ from (\ref{eq:main}), which isolates the contribution of binding.

At 240 K the smallest $q_j$ is $q_1$. Dimers now survive long enough to grow, and $i=1$. The formulas predict the exponent $1/3$ and the energy $0.40/3=0.133$ eV; the chain gives $0.346$ and $0.141$ eV, which are 4\% and 6\% higher. The island density is then $1.3\times10^{-3}$ per site, over thirty times that at 340 K. Dimers still decay occasionally: the term $q_1/q_2=1/(Q_2n_1)$ in (\ref{eq:series}) slows nucleation, and it shrinks with rising flux and on cooling, which raises both the exponent and the energy above their $i=1$ values. This accounts for only part of the differences. With detachment switched off, the same chain still gives $0.341$ and $0.137$ eV, so dimer decay supplies somewhat under half of the excess in the exponent and somewhat over half of that in the energy. The rest comes from the clusters of 2 to 6 atoms, which are counted as islands but capture with the number 3 instead of 6: with 6 for these sizes and no detachment, the chain gives $0.332$ and $0.133$ eV. The values at 240 K therefore depend on where the chain is cut. They are $0.342$ and $0.139$ eV for sizes up to 4, and $0.353$ and $0.143$ eV for sizes up to 9; at 340 K the same cuts give $0.591$ and $0.352$ eV, and $0.595$ and $0.356$ eV.

The two pairs of numbers at the start thus belong to two critical sizes. An exponent measured at fixed temperature gives $i$, provided that the assumptions of the model hold and one $q_j$ is much smaller than the others. One assumption is that $\sigma_x$ depends on $Z$ alone. If a barrier hinders attachment, capture goes as the island perimeter, $\sigma_xN\propto(ZN)^{1/2}$, and the scaling argument gives $2i/(i+3)$. For $i=1$, with capture numbers equal to $0.01$ times the perimeter in lattice constants, integration gives $0.44$ at $D/F=10^9$ and $0.46$ at $10^{11}$, which could be mistaken for $i=2$. Between the two regimes the same chain gives $0.47$ at 280 K and $0.51$ at 290 K, close to the value $1/2$ for $i=2$, although $q_1$, $q_2$ and $q_3$ lie within about a factor of two of one another. Equation (\ref{eq:Eeff}) with $i=2$ would then return $E_2$ of about $0.18$ and $0.35$ eV instead of $0.30$ eV. At 285 K $q_2$ is the smallest, but only by a factor of $1.3$ or less. If $i$ and $E_d$ are known and the temperature range lies within one regime, (\ref{eq:Eeff}) gives the estimate $E_i=(i+2)E_{\rm eff}-iE_d$, which multiplies the error of $E_{\rm eff}$ by $i+2$. The chain values return $E_3=0.58$ eV instead of $0.60$ eV and $E_1=0.02$ eV instead of zero, and the logarithmic $\sigma_i$ given above would return $E_3=0.64$ eV.

\section*{Values computed for the example and the checks}
\begin{verbatim}
diffusion barrier E_d = 0.40 eV, bond energy = 0.30 eV
attempt frequency = 1.0e+13 1/s, flux F = 1.0e-03 per site and s
temperature = 340 K, kT = 0.029299 eV
capture numbers: small clusters 3, islands 6
configurations per site: dimer 2, trimer 6
size 1: most bonds 0, shapes with them 1
size 2: most bonds 1, shapes with them 2
size 3: most bonds 2, shapes with them 6
size 4: most bonds 4, shapes with them 1
size 5: most bonds 5, shapes with them 8
size 6: most bonds 7, shapes with them 2
enumerated/predicted equilibrium density: dimer 1.000000, trimer 1.000000
coalescence coefficient from random discs = 1.937
i=1: theta_m = 0.2529, eta = 0.6535
i=1: exponent integrated 0.3330, formula 0.3333; density integrated/formula 0.9996
i=2: theta_m = 0.1849, eta = 0.7214
i=2: exponent integrated 0.4997, formula 0.5000; density integrated/formula 0.9998
i=3: theta_m = 0.1458, eta = 0.7674
i=3: exponent integrated 0.5997, formula 0.6000; density integrated/formula 0.9999
i=3, capture number growing with coverage: exponent 0.5994
D = 2.9430e+06 site areas per s, D/F = 2.9430e+09
E_3 = 0.60 eV, exp(E_3/kT) = 7.8294e+08
A = 4.2661e-22 (dimensionless)
N_max formula = 4.0835e-05 per site
mean island spacing N_max^(-1/2) = 156.5 lattice constants
mean island size theta_m/N_max = 3571 atoms
adatom density at maximum, formula = 1.1846e-06 per site
binding factor exp(E_3/(5kT)) = 60.08
effective energy formula = 0.3600 eV = 34.73 kJ/mol
  diffusion part 0.2400 eV, binding part 0.1200 eV
density factor for tenfold flux = 3.981
chain: N_max = 3.9819e-05 per site at theta = 0.148
chain: chain/formula density = 0.9751
chain: adatom density = 1.2152e-06 per site
chain: trimer density/equilibrium value = 0.9044
chain: equilibrium density Q_j n_1^j, j=1: 1.215e-06 per site
chain: equilibrium density Q_j n_1^j, j=2: 8.264e-08 per site
chain: equilibrium density Q_j n_1^j, j=3: 8.430e-09 per site
chain: equilibrium density Q_j n_1^j, j=4: 1.338e-06 per site
chain: equilibrium density Q_j n_1^j, j=5: 3.637e-07 per site
chain: equilibrium density Q_j n_1^j, j=6: 8.655e-05 per site
chain: critical size at 340 K = 3
chain: flux exponent = 0.5939, effective energy = 0.3556 eV
chain: d ln N_max / d(E_3/kT) at fixed D = 0.1967
chain at 240 K: critical size = 1, N_max = 1.3484e-03 per site
chain at 240 K: flux exponent = 0.3462, energy = 0.1407 eV
formula for i=1: exponent = 0.3333, energy = 0.1333 eV
\end{verbatim}
